\section*{Deducing a wire capacitance from a difference of average supply currents}

\section*{Question}

I am stuck on an exercise about charge-based capacitance measurement. Two circuit branches are built alike, but one of them has an extra wire connected to its output node. In each branch, one transistor connects the node to a 1 V supply, and then another connects it to ground. This repeats at 10 MHz. The average supply current of the branch with the wire is 20 nA larger than that of the other branch. I have to find the capacitance of the wire.

I can think of $\Delta I = CVf$, but I do not trust it, for three reasons. The node is charged and discharged in every cycle, so should there be a factor 2? The stored energy is $\tfrac12 CV^2$, so should there be a factor $\tfrac12$ instead? And the transistors have resistance and voltage-dependent junction capacitances that I do not know. How can the answer not depend on them? I would also like to know when the method goes wrong.

\section*{Answer}

Your formula is right, without an extra factor, under conditions that can be stated precisely. The way to see it is to count the charge that passes through the supply lead in one period.

\subsection*{Charge per cycle}

Let $v$ be the node voltage, $V$ the supply voltage and $f$ the switching frequency. Assume for now that
\begin{itemize}
\item the two switches of a branch never conduct at the same time;
\item each switch stays on long enough for the node to reach $V$ or $0$;
\item leakage, and charge pushed onto the node by the switch gates, can be neglected;
\item the two branches have the same parasitic capacitance $C_p(v)$.
\end{itemize}

The wire has capacitances $C_j$ to its neighbours, which are held at fixed potentials $V_j$. Its charge is $\sum_j C_j(v-V_j)$. When $v$ rises from $0$ to $V$, the constants $V_j$ drop out and the charge changes by
\begin{equation}
\sum_j C_j V \equiv CV .
\end{equation}
So $C$ is the total capacitance of the wire to everything held at fixed potential.

In the reference branch, the charge needed to raise the node is
\begin{equation}
Q_{\rm ref}=\int_0^V C_p(v)\,dv ,
\end{equation}
and in the test branch it is $Q_{\rm test}=Q_{\rm ref}+CV$. While the supply switch is on, all of this charge comes through that switch. While the ground switch is on, the same charge leaves to ground, and nothing flows through the supply switch. If part of the node capacitance goes to the supply line itself, its charging current also appears in the supply lead, but it averages to zero over a period. The supply therefore delivers the charge once per period, and there is no factor 2. The average currents are
\begin{equation}
I_{\rm ref}=fQ_{\rm ref},\qquad I_{\rm test}=f\,(Q_{\rm ref}+CV),
\end{equation}
and subtraction gives
\begin{equation}
\Delta I=I_{\rm test}-I_{\rm ref}=CVf
\quad\Longrightarrow\quad
C=\frac{\Delta I}{Vf}.
\label{eq:main}
\end{equation}

The factor $\tfrac12$ belongs to the stored energy, not to the charge. The supply moves the charge $CV$ at the constant voltage $V$ and so delivers the energy $CV^2$. If its neighbours are grounded, the wire stores $\int_0^V Cv\,dv=\tfrac12CV^2$, and the other half is dissipated in the supply switch. An ammeter reads charge per time, so this division does not enter.

\subsection*{The numbers}

\begin{equation}
C=\frac{20\times10^{-9}\ \mathrm{A}}{(1\ \mathrm{V})(10\times10^{6}\ \mathrm{s^{-1}})}
=2\times10^{-15}\ \mathrm{F}=2\ \mathrm{fF}.
\end{equation}
The charge moved for the wire is 2 fC per cycle, or about 12\,500 electrons. Repeating this ten million times per second turns it into a current that a dc meter can read. An error of 0.1 nA in $\Delta I$ would change $C$ by 0.01 fF, which is 0.5\% of the result.

\subsection*{Why the junctions drop out}

Take as an example a fixed capacitance $C_0$ in parallel with a junction whose capacitance falls with reverse voltage:
\begin{equation}
C_p(v)=C_0+\frac{C_J}{\sqrt{1+v/\phi}} .
\end{equation}
Since the derivative of $2\phi\sqrt{1+v/\phi}$ is $1/\sqrt{1+v/\phi}$,
\begin{equation}
Q_{\rm ref}=C_0V+2\phi C_J\left(\sqrt{1+V/\phi}-1\right).
\end{equation}
With $C_0=2$ fF, $C_J=1.25$ fF and $\phi=0.8$ V,
\begin{equation}
Q_{\rm ref}=2\ \mathrm{fC}+(2\ \mathrm{fC})(1.5-1)=3\ \mathrm{fC}.
\end{equation}
The two currents are then 30 nA and 50 nA. The parasitic charge is larger than the wire charge, yet it cancels, because both nodes sweep the same voltage range. The cancellation needs equal parasitics, not linear ones.

\subsection*{Why the resistance drops out, and when it does not}

A larger resistance makes the charging current smaller but longer, and its time integral is unchanged if the node settles. To see what happens otherwise, let a branch have constant total capacitance $C_t$, and let each switch have resistance $R$ and be on for a time $t$. Define $a=e^{-t/(RC_t)}$. In the periodic state the node moves between a low value $v_L$ and a high value $v_H$. In each window the distance to the target voltage shrinks by the factor $a$:
\begin{align}
V-v_H&=a\,(V-v_L), & v_L&=a\,v_H .
\end{align}
Inserting the second relation into the first gives $v_H(1-a^2)=V(1-a)$, so $v_H=V/(1+a)$ and $v_L=aV/(1+a)$. The charge per cycle is
\begin{equation}
Q=C_t(v_H-v_L)=C_tV\,\frac{1-a}{1+a}.
\label{eq:settle}
\end{equation}

For $t\gg RC_t$, $a\to0$ and $Q\to C_tV$, as assumed above. For $t\ll RC_t$, $a\approx1-t/(RC_t)$ and
\begin{equation}
Q\approx C_tV\,\frac{t/(RC_t)}{2}=\frac{Vt}{2R}.
\end{equation}
The capacitance has disappeared. For equal ohmic switches the node stays near $V/2$, and the supply sees a resistor; unequal switches shift this level. Both branches then draw the same current, and the method is blind to the wire.

Take $R=10\ \mathrm{k\Omega}$ and a window of 40 ns out of the 100 ns period. The test branch has $C_t=3+2=5$ fF, so $RC_t=50$ ps. The window is about 800 time constants long, and incomplete settling is negligible.

With $R=5\ \mathrm{M\Omega}$ instead, and the same window, the time constants are 25 ns for the test branch and 15 ns for the reference. Equation (\ref{eq:settle}) gives 3.32 fC and 2.61 fC. Their difference would be read as 0.71 fF instead of 2 fF. These numbers hold for ohmic switches. A transistor saturates while the node is far from its target and so charges it more slowly: a square-law switch with a 0.4 V threshold and the same small-signal resistance gives 2.21 fC and 2.04 fC, read as about 0.18 fF. Subtraction does not repair slow switching, because the branch with more capacitance settles less completely.

\subsection*{Unequal parasitics}

Suppose the reference parasitics hold an excess charge $\delta Q$. Then $\Delta I=f(CV-\delta Q)$, and equation (\ref{eq:main}) returns
\begin{equation}
C_{\rm deduced}=C-\frac{\delta Q}{V}.
\end{equation}
An excess of 1\% of 3 fC is 0.03 fC, so the deduced value is 1.97 fF, which is 1.5\% too low. If the test branch has the excess, the error has the opposite sign. For a given $\delta Q$, the relative error falls as $1/C$, so this error matters less for a longer wire, as long as the node still settles.

\subsection*{Leakage}

Let the wire leak to ground through a conductance $g$, small enough not to disturb the node voltage appreciably. While the supply switch is on, the supply must also provide the current $gV$. If this switch is on for a fraction $D$ of the period, and charging takes a negligible part of that time,
\begin{equation}
\Delta I=CVf+gVD .
\end{equation}
Leakage after the supply switch has opened does not count. It removes charge that the ground switch would have removed anyway.

At fixed $D$ the second term does not depend on $f$, so two frequencies separate the terms. For $gV=1$ nA and $D=0.4$, the extra current is 0.4 nA. The difference is then 10.4 nA at 5 MHz and 20.4 nA at 10 MHz. The second reading alone would give 2.04 fF, but the slope gives
\begin{equation}
C=\frac{1}{1\ \mathrm{V}}\,
\frac{(20.4-10.4)\ \mathrm{nA}}{(10-5)\ \mathrm{MHz}}=2\ \mathrm{fF}.
\end{equation}
The slope does not remove a parasitic mismatch, which is a charge per cycle and scales with $f$ just as the signal does.

\subsection*{Charge from the switch gates}

A transistor gate is coupled to the node by a capacitance $C_g$. When the supply switch, a p-channel transistor, is turned off, its gate voltage rises and pushes positive charge onto the node. Part of this charge returns to the supply before the channel closes. That part depends on the node capacitance, so it does not cancel completely.

Let the gate rise from $0$ at the rate $U$, and let the channel conductance be $\beta$ times the amount by which the gate drive, which is $V$ minus the gate voltage for this p-channel switch, exceeds the threshold $V_T$. The channel closes at $T_c=(V-V_T)/U$, and before that its conductance is $\beta U(T_c-t)$. With $w=v-V$, and with $C_t$ now including the gate couplings, charge conservation reads
\begin{equation}
C_t\frac{dw}{dt}=C_gU-\beta U(T_c-t)\,w,\qquad w(0)=0 .
\end{equation}
Multiply by $\mu=\exp[-\beta U(T_c-t)^2/(2C_t)]$, whose derivative is $\mu\,\beta U(T_c-t)/C_t$. The equation becomes $d(\mu w)/dt=\mu\,C_gU/C_t$. At $t=T_c$, $\mu=1$. Integrating and putting $s=T_c-t$, the retained charge $q=C_tw(T_c)$ is
\begin{equation}
q(C_t)=C_gU\int_0^{T_c}e^{-\beta Us^2/(2C_t)}\,ds
=C_g\sqrt{\frac{\pi UC_t}{2\beta}}\;
\mathrm{erf}\!\left(T_c\sqrt{\frac{\beta U}{2C_t}}\right).
\end{equation}
The integrand grows with $C_t$, so the test branch retains more charge.

The ground switch, an n-channel transistor with the same $\beta$, $V_T$, $C_g$ and ramp rate, leaves the charge $-q$ by symmetry. To combine the two, write the node charge as $C_tv-C_g(V_{gp}+V_{gn})$, apart from a constant, where $V_{gp}$ and $V_{gn}$ are the gate voltages of the supply and ground switches. The supply delivers the node charge at the cut-off of the supply switch minus that at the cut-off of the ground switch. At the first instant $V_{gp}=V-V_T$ and $V_{gn}=0$; at the second $V_{gp}=V$ and $V_{gn}=V_T$. Therefore
\begin{align}
Q&=\left[C_tV+q-C_g(V-V_T)\right]-\left[-q-C_g(V+V_T)\right]\nonumber\\
&=C_tV+2q(C_t)+2C_gV_T .
\end{align}
The last term is equal in both branches and cancels. The deduced capacitance is too large by
\begin{equation}
\delta C=\frac{2}{V}\left[q(C_t^{\rm test})-q(C_t^{\rm ref})\right].
\end{equation}

Take $C_g=0.3$ fF, $V_T=0.4$ V and a gate ramp of 1 V in 0.1 ns. The resistance of 10 k$\Omega$ at the full gate drive $V$ fixes $\beta=1/[R(V-V_T)]$. For constant total capacitances of 5 fF and 3 fF, the retained charges are 0.150 fC and 0.134 fC, so $\delta C\approx0.03$ fF, or 1.5\% of the wire capacitance. This conductance law ignores that the node, once above $V$, acts as the source of the p-channel switch; a square-law channel gives 0.034 fF instead.

The error vanishes in two opposite limits. For a very fast ramp no charge has time to return, and $q\to C_g(V-V_T)$ in both branches. For a very slow ramp nearly all of it returns, and $q\to0$ in both, but only as $\sqrt{U}$. Between the limits the error passes through a maximum: with the values above it is about 0.04 fF for a 0.25 ns ramp and still 0.014 fF for a 4.5 ns ramp.

\subsection*{How this compares with a real wire}

Consider a copper line in a carbon-doped-oxide low-$k$ dielectric, with rough values: relative permittivity $\kappa=3$, line height $h=200$ nm, and grounded neighbours at a spacing $s=100$ nm on both sides. These are relaxed dimensions, not those of the finest wiring. The two side walls, treated as plates, give
\begin{equation}
\frac{C_{\rm side}}{L}=\frac{2\kappa\epsilon_0h}{s}=0.106\ \mathrm{fF/\mu m}.
\end{equation}
The top, the bottom and the fringing field add to this, so a 2 fF line is shorter than about 19 $\mu$m. For a line 100 nm wide with grounded planes 200 nm above and below, a two-dimensional field solution gives about 0.19 fF/$\mu$m in total, or a length of about 11 $\mu$m. The field between the lines is $1\ \mathrm{V}/100\ \mathrm{nm}=0.1$ MV/cm, well below a breakdown field of roughly a few MV/cm. With an assumed leakage density of $10^{-9}\ \mathrm{A/cm^2}$ through the side walls, even a 19 $\mu$m line leaks only about $10^{-16}$ A. A leakage difference of 10 pA between the transistors, also an assumed value, would matter more, but it changes $C$ by at most about 0.001 fF. Real branches are not perfectly matched, and real switches do inject charge. For the values chosen here, each of these moves the result by about 1.5\%. The injection figure is an estimate of size, because a single constant $C_g$ stands for both the gate overlap and the channel charge.

The condition that the switches never conduct together also matters in practice. If they overlap, current runs from the supply straight to ground. It need not cancel, since the two nodes can be at different voltages during the overlap. The error can be large: if equal ohmic switches overlap at both transitions for several time constants, the supply charge per cycle is $C_tV/2$ plus a term independent of $C_t$, and the method returns half the wire capacitance.

For the exercise as posed, with matched branches and full settling, the wire capacitance is 2 fF.

Numbers in the example were calculated in double precision.
